# Activation volume of diffusion in a cubic crystal, with prefactor corrections: a numerical check

```python
"""
Result under test, for diffusion by jumps in a cubic crystal:
    DV = -kT dlnD/dP + kT (gamma - 2/3) / B
DV: pressure derivative of the activation free energy G at fixed T
D: diffusion coefficient in actual lengths; B: isothermal bulk modulus
gamma: -dln(nu)/dln(V), with nu the attempt frequency along the jump path
Example: oxygen-vacancy jumps in cubic BaTiO3, rough model parameters.
Internal units: eV, angstrom, GPa, kelvin, second.
The rate comes from configuration integrals, D from a hopping matrix.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

K_B = sc.k / sc.e
H_EV = sc.h / sc.e
GPA_A3 = sc.e * 1e30 / 1e9          # one eV per cubic angstrom, in GPa
MASS = 16.0 * sc.atomic_mass        # oxygen ion, kg
A0, B0, B_PRIME = 4.0, 160.0, 4.0
E0, V_STATIC = 0.8, 2.0
NU_T, STIFF_RATIO = 8e12, 1.5
GAMMA_WELL, GAMMA_SADDLE = 1.5, 1.8
TEMP = 1000.0
K_T0 = MASS * (2 * np.pi * NU_T)**2 / sc.e * 1e-20   # eV per A^2
STEP = 0.05                         # pressure step, GPa


def lattice(P):
    """Lattice parameter from the Murnaghan equation of state."""
    return A0 * (1 + B_PRIME * P / B0)**(-1 / (3 * B_PRIME))


def potential(x, y, P, vs=V_STATIC):
    """Ion energy; x runs along the path, y is one transverse direction."""
    a = lattice(P)
    s = (a / A0)**3
    d = a / np.sqrt(2)
    barrier = E0 * s**(-(B0 / GPA_A3) * vs / E0)
    kw = K_T0 * s**(-2 * GAMMA_WELL)
    ks = STIFF_RATIO * K_T0 * s**(-2 * GAMMA_SADDLE)
    w = np.sin(np.pi * x / d)**2
    return barrier * w + 0.5 * (kw + (ks - kw) * w) * y**2


def jump_rate(P, T, vs=V_STATIC):
    """Classical transition-state rate into one neighbouring site, 1/s."""
    kT = K_B * T
    d = lattice(P) / np.sqrt(2)
    n = 400
    x = (np.arange(n + 1) / n - 0.5) * d       # last point is the saddle
    y = np.linspace(-10, 10, 201) * np.sqrt(kT / K_T0)
    on_path = potential(x, 0.0, P, vs)
    u = potential(x[:, None], y[None, :], P, vs) - on_path[:, None]
    transverse = np.exp(-u / kT).sum(axis=1) * (y[1] - y[0])
    weight = np.exp(-on_path / kT) * transverse**2   # y and z are alike
    well = weight[:-1].sum() * d / n
    speed = np.sqrt(sc.k * T / (2 * np.pi * MASS)) * 1e10
    return speed * weight[-1] / well


SITES = 0.5 * np.eye(3)             # oxygen sites, in lattice parameters
BONDS = []
for i, j in itertools.product(range(3), repeat=2):
    for cell in itertools.product((-1, 0, 1), repeat=3):
        v = SITES[j] + np.array(cell) - SITES[i]
        if abs(np.linalg.norm(v) - np.sqrt(0.5)) < 1e-9:
            BONDS.append((i, j, v))
NEIGHBOURS = [sum(b[0] == i for b in BONDS) for i in range(3)]
assert NEIGHBOURS == [8, 8, 8]
for i in range(3):
    assert np.allclose(sum(b[2] for b in BONDS if b[0] == i), 0)


def diffusion(rate, a, direction=(1, 2, 3)):
    """D in A^2/s from the slowest decay rate of a long density wave."""
    q = 0.01 * np.array(direction) / np.linalg.norm(direction)
    hop = np.zeros((3, 3), complex)
    for i, j, v in BONDS:
        hop[i, j] += np.exp(1j * a * np.dot(q, v))
    decay = 8 - np.linalg.eigvalsh(hop)[-1]
    return rate * decay / np.dot(q, q)


def log_d(P, T=TEMP, vs=V_STATIC):
    return np.log(diffusion(jump_rate(P, T, vs), lattice(P)))


def slope(f):
    """Central pressure derivative at zero pressure, per GPa."""
    return (f(STEP) - f(-STEP)) / (2 * STEP)


def curvatures(P, vs=V_STATIC):
    """Path and transverse curvatures at the well and at the saddle."""
    d = lattice(P) / np.sqrt(2)
    h, out = 0.01 * d, []
    for x in (0.0, d / 2):
        mid = potential(x, 0.0, P, vs)
        out.append((potential(x + h, 0.0, P, vs)
                    + potential(x - h, 0.0, P, vs) - 2 * mid) / h**2)
        out.append(2 * (potential(x, 0.1, P, vs) - mid) / 0.1**2)
    return out


def frequencies(P, vs=V_STATIC):
    """Magnitudes in Hz: path well, transverse well, path top, transverse."""
    k_si = np.abs(curvatures(P, vs)) * sc.e * 1e20
    return np.sqrt(k_si / MASS) / (2 * np.pi)


def free_energy(P, T, vs=V_STATIC):
    """Harmonic activation free energy for the path attempt frequency."""
    d = lattice(P) / np.sqrt(2)
    f = frequencies(P, vs)
    return potential(d / 2, 0.0, P, vs) + 2 * K_B * T * np.log(f[3] / f[1])


def analyse(T, vs=V_STATIC):
    kT = K_B * T
    raw = -kT * slope(lambda P: log_d(P, T, vs)) * GPA_A3
    gamma = B0 * slope(lambda P: np.log(frequencies(P, vs)[0]))
    correction = kT * (gamma - 2 / 3) / B0 * GPA_A3
    target = slope(lambda P: free_energy(P, T, vs)) * GPA_A3
    return raw, gamma, correction, target


kT = K_B * TEMP
kT_over_B = kT / B0 * GPA_A3
raw, gamma, correction, target = analyse(TEMP)
corrected = raw + correction
residual = corrected - target

# Main result, its low-temperature limit, and a case of opposite sign
assert abs(residual) < 0.01         # anharmonic remainder, second order in T
assert abs(raw - target) > 5 * abs(residual)
cold = analyse(TEMP / 4)
cold_residual = cold[0] + cold[2] - cold[3]
assert abs(cold_residual) < abs(residual) / 8
neg = analyse(TEMP, -V_STATIC)
neg_residual = neg[0] + neg[2] - neg[3]
assert neg[2] < 0 and abs(neg_residual) < 0.01
assert abs(neg[0] - neg[3]) > 5 * abs(neg_residual)

# Random-walk geometry and the harmonic rate
rate0 = jump_rate(0.0, TEMP)
for direction in ((1, 0, 0), (1, 1, 0), (1, 2, 3)):
    ratio = diffusion(rate0, A0, direction) / (2 / 3 * A0**2 * rate0)
    assert abs(ratio - 1) < 1e-3    # finite wavelength
freq = frequencies(0.0)
g0 = free_energy(0.0, TEMP)
harmonic_rate = freq[0] * np.exp(-g0 / kT)
assert abs(harmonic_rate / rate0 - 1) < 0.05
nu_formula = np.sqrt(E0 * sc.e / (2 * MASS)) / (A0 * 1e-10 / np.sqrt(2))
assert abs(freq[0] / nu_formula - 1) < 1e-3
gamma_formula = 1 / 3 + B0 * V_STATIC / (2 * E0 * GPA_A3)
assert abs(gamma - gamma_formula) < 1e-3

# Separate length contribution
length_term = kT * slope(lambda P: np.log(lattice(P)**2)) * GPA_A3
assert abs(length_term + 2 / 3 * kT_over_B) < 1e-5
frequency_term = gamma * kT_over_B


# Full ratio of frequencies as prefactor: the static volume must result
def log_vineyard(P):
    f = frequencies(P)
    return np.log(f[0] * f[1]**2 / f[3]**2)


gamma_v = B0 * slope(log_vineyard)
static_result = raw + (gamma_v - 2 / 3) * kT_over_B
assert abs(static_result - V_STATIC) < 0.01
assert abs(gamma_v - gamma - 2 * (GAMMA_WELL - GAMMA_SADDLE)) < 1e-3

# Profile read after pressure release: original lengths, rate under pressure
released = -kT * GPA_A3 * slope(
    lambda P: np.log(diffusion(jump_rate(P, TEMP), A0)))
assert abs(released + frequency_term - target) < 0.01
assert abs(released + correction - target) > 0.03


# Thermal vacancies: minimize the free energy per site at each pressure
def log_vacancies(P, energy=0.5, volume=10.0):
    g = energy + P * volume / GPA_A3

    def total(lc):
        c = np.exp(lc)
        return c * g + kT * (c * lc + (1 - c) * np.log1p(-c))
    return minimize_scalar(total, bounds=(-15, -1), method="bounded",
                           options={"xatol": 1e-10}).x


formation = -kT * GPA_A3 * (log_vacancies(0.5) - log_vacancies(-0.5))
assert abs(formation / 10.0 - 1) < 0.01     # finite vacancy fraction


# Quantum factors for a parabolic barrier and for harmonic modes
def barrier_factor(u):
    return (u / 2) / np.sin(u / 2)


def mode_factor(u):
    return (u / 2) / np.sinh(u / 2)


def log_quantum(P):
    u = H_EV * frequencies(P) / kT
    return np.log(barrier_factor(u[2]) / mode_factor(u[0])
                  * (mode_factor(u[3]) / mode_factor(u[1]))**2)


u0 = H_EV * freq[2] / kT


def transmitted(e):
    return np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u0))


kappa = (quad(transmitted, -5, 0, points=[-0.3])[0]
         + quad(transmitted, 0, 1)[0] + quad(transmitted, 1, 60)[0])
assert abs(kappa - barrier_factor(u0)) < 1e-6
levels = np.exp(-u0 * (np.arange(2000) + 0.5)).sum() * u0
assert abs(levels - mode_factor(u0)) < 1e-9
quantum_shift = -kT * slope(log_quantum) * GPA_A3
crossover = H_EV * freq[2] / (2 * np.pi * K_B)

# Curvature of ln D over a finite pressure range
pressures = np.linspace(0, 2, 5)
logs = np.array([log_d(P) for P in pressures])
fit_volume = -kT * np.polyfit(pressures, logs, 1)[0] * GPA_A3

# Trapping beside acceptors; binding volume is an assumed size
ACCEPTORS, BINDING, V_BINDING = 0.002, 0.3, 1.0
trap_sites = 2 * ACCEPTORS          # six oxygen sites each, three per cell
trap_k = trap_sites * np.exp(BINDING / kT)
trap_weight = trap_k / (1 + trap_k)


def chain_diffusion(b):
    """Hopping chain with one slow site per period, free-chain D = 1."""
    n, phase = round(1 / trap_sites), 0.1
    r = np.ones(n)
    r[0] = np.exp(-b)
    m = np.diag(2 * r).astype(complex)
    for i in range(n):
        j = (i + 1) % n
        t = np.sqrt(r[i] * r[j]) * np.exp(1j * phase / n)
        m[i, j] -= t
        m[j, i] -= np.conj(t)
    return np.linalg.eigvalsh(m)[0] / (phase / n)**2


b0 = BINDING / kT
assert abs(chain_diffusion(b0) * (1 + trap_k) - 1) < 0.01
chain_weight = -(np.log(chain_diffusion(b0 + 0.05))
                 - np.log(chain_diffusion(b0 - 0.05))) / 0.1
assert abs(chain_weight / trap_weight - 1) < 0.03
trap_shift = trap_weight * V_BINDING
prefactor_shift = kT * 0.01 * GPA_A3

to_molar = sc.N_A * 1e-24
print(f"Temperature: {TEMP:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Lattice parameter: {A0 / 10:.2f} nm")
print(f"Jump length: {A0 / np.sqrt(2) / 10:.4f} nm")
print(f"Bulk modulus B: {B0:.0f} GPa; its pressure slope: {B_PRIME:.0f}")
print(f"1 eV/A^3 in pressure units: {GPA_A3:.2f} GPa")
print(f"Static barrier: {E0:.2f} eV")
print(f"Static barrier volume, input: {V_STATIC:.3f} A^3")
print(f"Ion mass: {MASS / sc.atomic_mass:.1f} u")
print(f"Transverse frequency, well: {freq[1] / 1e12:.3f} THz")
print(f"Transverse frequency, saddle: {freq[3] / 1e12:.3f} THz")
print(f"Transverse stiffness ratio saddle/well: {STIFF_RATIO:.2f}")
print(f"Transverse gamma, well: {GAMMA_WELL:.2f}")
print(f"Transverse gamma, saddle: {GAMMA_SADDLE:.2f}")
print(f"Attempt frequency along path: {freq[0] / 1e12:.3f} THz")
print(f"Gamma of attempt frequency: {gamma:.4f}")
print(f"Activation free energy at P=0: {g0:.4f} eV")
print(f"Jump rate per neighbour, quadrature: {rate0:.4e} 1/s")
print(f"Jump rate per neighbour, harmonic: {harmonic_rate:.4e} 1/s")
print(f"Vacancy D at 0 GPa: {np.exp(logs[0]) * 1e-16:.4e} cm^2/s")
print(f"Vacancy D at 2 GPa: {np.exp(logs[-1]) * 1e-16:.4e} cm^2/s")
print(f"dlnD/dP at P=0: {-raw / kT / GPA_A3:.5f} 1/GPa")
print(f"kT/B: {kT_over_B:.5f} A^3")
print(f"Uncorrected volume -kT dlnD/dP: {raw:.4f} A^3")
print(f"Jump-length part of correction: {length_term:.4f} A^3")
print(f"Frequency part of correction: {frequency_term:.4f} A^3")
print(f"Total correction: {correction:.4f} A^3")
print(f"Correction / corrected volume: {100 * correction / corrected:.2f} %")
print(f"Corrected activation volume: {corrected:.4f} A^3")
print(f"Corrected activation volume: {corrected * to_molar:.4f} cm^3/mol")
print(f"Harmonic free-energy volume: {target:.4f} A^3")
print(f"Anharmonic remainder at {TEMP:.0f} K: {residual:.5f} A^3")
print(f"Anharmonic remainder at {TEMP / 4:.0f} K: {cold_residual:.6f} A^3")
print(f"Gamma of full frequency ratio: {gamma_v:.4f}")
print(f"Static volume recovered from D: {static_result:.4f} A^3")
print(f"Uncorrected volume, released profile: {released:.4f} A^3")
print(f"Falling barrier: static volume {-V_STATIC:.3f} A^3")
print(f"Falling barrier: gamma {neg[1]:.4f}")
print(f"Falling barrier: uncorrected volume {neg[0]:.4f} A^3")
print(f"Falling barrier: correction {neg[2]:.4f} A^3")
print(f"Falling barrier: harmonic volume {neg[3]:.4f} A^3")
print(f"Quantum shift of uncorrected volume: {quantum_shift:.5f} A^3")
print(f"Tunnelling crossover temperature: {crossover:.1f} K")
print(f"Uncorrected volume, 0-2 GPa line fit: {fit_volume:.4f} A^3")
print(f"Line-fit shift: {fit_volume - raw:.4f} A^3")
print(f"Acceptor fraction, assumed: {100 * ACCEPTORS:.2f} %")
print(f"Trap binding energy, assumed: {BINDING:.2f} eV")
print(f"Binding-energy pressure slope, assumed: {V_BINDING:.2f} A^3")
print(f"Empty-trap limit, trapped fraction of vacancies: {trap_weight:.4f}")
print(f"Empty-trap limit, shift of uncorrected volume: {trap_shift:.4f} A^3")
print(f"Shift per 1 %/GPa prefactor change: {prefactor_shift:.4f} A^3")
print("OK")
```

Running it gives:

```
Temperature: 1000 K
Thermal energy kT: 0.08617 eV
Lattice parameter: 0.40 nm
Jump length: 0.2828 nm
Bulk modulus B: 160 GPa; its pressure slope: 4
1 eV/A^3 in pressure units: 160.22 GPa
Static barrier: 0.80 eV
Static barrier volume, input: 2.000 A^3
Ion mass: 16.0 u
Transverse frequency, well: 8.000 THz
Transverse frequency, saddle: 9.798 THz
Transverse stiffness ratio saddle/well: 1.50
Transverse gamma, well: 1.50
Transverse gamma, saddle: 1.80
Attempt frequency along path: 5.490 THz
Gamma of attempt frequency: 1.5816
Activation free energy at P=0: 0.8349 eV
Jump rate per neighbour, quadrature: 3.3888e+08 1/s
Jump rate per neighbour, harmonic: 3.4015e+08 1/s
Vacancy D at 0 GPa: 3.6146e-07 cm^2/s
Vacancy D at 2 GPa: 2.7253e-07 cm^2/s
dlnD/dP at P=0: -0.14247 1/GPa
kT/B: 0.08629 A^3
Uncorrected volume -kT dlnD/dP: 1.9669 A^3
Jump-length part of correction: -0.0575 A^3
Frequency part of correction: 0.1365 A^3
Total correction: 0.0790 A^3
Correction / corrected volume: 3.86 %
Corrected activation volume: 2.0459 A^3
Corrected activation volume: 1.2321 cm^3/mol
Harmonic free-energy volume: 2.0518 A^3
Anharmonic remainder at 1000 K: -0.00588 A^3
Anharmonic remainder at 250 K: -0.000280 A^3
Gamma of full frequency ratio: 0.9816
Static volume recovered from D: 1.9941 A^3
Uncorrected volume, released profile: 1.9094 A^3
Falling barrier: static volume -2.000 A^3
Falling barrier: gamma -0.9150
Falling barrier: uncorrected volume -1.8138 A^3
Falling barrier: correction -0.1365 A^3
Falling barrier: harmonic volume -1.9482 A^3
Quantum shift of uncorrected volume: 0.00095 A^3
Tunnelling crossover temperature: 41.9 K
Uncorrected volume, 0-2 GPa line fit: 1.9495 A^3
Line-fit shift: -0.0174 A^3
Acceptor fraction, assumed: 0.20 %
Trap binding energy, assumed: 0.30 eV
Binding-energy pressure slope, assumed: 1.00 A^3
Empty-trap limit, trapped fraction of vacancies: 0.1151
Empty-trap limit, shift of uncorrected volume: 0.1151 A^3
Shift per 1 %/GPa prefactor change: 0.1381 A^3
OK
```
